# Field dependence of a Schottky barrier and its flat-band value

## Question

A metal contacts an n-type semiconductor through a thin interfacial layer. Interface states at the semiconductor surface are filled up to the Fermi level of the metal.

(a) Show that the barrier depends on the field $E_{\max}$ at the semiconductor surface as

$$\phi_B=\phi_B^{\rm fb}-\alpha E_{\max}-\sqrt{\frac{qE_{\max}}{4\pi\varepsilon_s}},\qquad \alpha=\frac{\delta\,\varepsilon_s}{\varepsilon_i+q^2D_{it}\delta}.$$

(b) Find how the barrier changes with applied voltage, and the ideality factor that follows.

(c) Show how the flat-band barrier $\phi_B^{\rm fb}$ is recovered from the barrier and the ideality factor at one bias.

(d) Evaluate the results for two model silicide contacts on Si.

## Conventions and premises

Barriers, work function and electron affinity are written in volts, as energies divided by the elementary charge $q>0$. The applied voltage $V$ is positive in the forward direction. The semiconductor fills $x>0$, the interfacial layer fills $-\delta<x<0$, and the metal lies at $x<-\delta$. All fields are quoted as magnitudes of a field that points from the semiconductor towards the metal.

1. The layer has thickness $\delta$ and permittivity $\varepsilon_i$, and it contains no charge. It lets electrons pass freely.
2. The interface states lie at $x=0$. Their density $D_{it}$, per area and energy, is constant over the energies concerned. They carry no net charge when the Fermi level of the metal lies $q\phi_N$ below the conduction band edge at the surface.
3. The semiconductor has permittivity $\varepsilon_s$ and uniform donor density $N$. The depletion approximation holds: the charge density is $qN$ for $0<x<W$ and zero beyond.
4. For the image force, the metal acts as a conducting plane at $x=0$, and the semiconductor responds with the same $\varepsilon_s$. The field between the surface and the barrier top is replaced by $E_{\max}$.
5. The current is thermionic emission over the barrier, with a prefactor independent of $V$.

Two barriers must be kept apart. The symbol $\phi_B^0$ denotes the height of the conduction band edge at $x=0$ above the metal Fermi level, without the image force. The symbol $\phi_B$ denotes the height of the barrier top with the image force included.

## Solution to (a)

### Step 1: the voltage across the layer

Without a voltage across the layer, the band edge at the surface would lie $\phi_M-\chi$ above the metal Fermi level, where $\phi_M$ is the work function and $\chi$ the electron affinity. A field $E_i$ in the layer, pointing towards the metal, puts the semiconductor side at a potential higher by $\Delta=\delta E_i$. Electrons carry charge $-q$, so their energy on that side is lowered by $q\Delta$. Hence

$$\phi_B^0=\phi_M-\chi-\delta E_i. \tag{1}$$

### Step 2: the charge in the interface states

When $\phi_B^0>\phi_N$, the metal Fermi level lies below the neutral position by the energy $q(\phi_B^0-\phi_N)$. The states in this interval are empty, and their number per area is $D_{it}\,q(\phi_B^0-\phi_N)$. Each missing electron leaves a charge $+q$, so

$$Q_{it}=q^2D_{it}(\phi_B^0-\phi_N). \tag{2}$$

When $\phi_B^0<\phi_N$, additional states are filled and the same expression gives their negative charge. The voltage $V$ does not appear explicitly, because the occupation follows the metal Fermi level, from which $\phi_B^0$ is measured.

### Step 3: Gauss's law at the surface

The displacement along $+x$ is $-\varepsilon_sE_{\max}$ just inside the semiconductor and $-\varepsilon_iE_i$ in the layer. Its jump across $x=0$ equals the sheet charge:

$$-\varepsilon_sE_{\max}+\varepsilon_iE_i=Q_{it}
\quad\Longrightarrow\quad
E_i=\frac{\varepsilon_sE_{\max}+Q_{it}}{\varepsilon_i}. \tag{3}$$

### Step 4: solving for the barrier

Insertion of (2) and (3) into (1) gives

$$\phi_B^0=\phi_M-\chi-\frac{\delta}{\varepsilon_i}\left[\varepsilon_sE_{\max}+q^2D_{it}(\phi_B^0-\phi_N)\right].$$

The terms with $\phi_B^0$ are collected on the left, and both sides are multiplied by $\varepsilon_i$:

$$(\varepsilon_i+q^2D_{it}\delta)\,\phi_B^0=\varepsilon_i(\phi_M-\chi)+q^2D_{it}\delta\,\phi_N-\delta\varepsilon_sE_{\max}.$$

Division by the bracket, with $\gamma=\varepsilon_i/(\varepsilon_i+q^2D_{it}\delta)$, yields

$$\phi_B^0=\phi_B^{\rm fb}-\alpha E_{\max},\qquad
\phi_B^{\rm fb}=\gamma(\phi_M-\chi)+(1-\gamma)\phi_N, \tag{4}$$

with $\alpha=\delta\varepsilon_s/(\varepsilon_i+q^2D_{it}\delta)$. The constant $\phi_B^{\rm fb}$ is the barrier at zero surface field, which is the flat-band condition. The length $\alpha$ measures the response of the interface dipole to the field.

Two limits follow. For $D_{it}\to0$, $\phi_B^{\rm fb}\to\phi_M-\chi$ and $\alpha\to\delta\varepsilon_s/\varepsilon_i$. For $D_{it}\to\infty$, $\phi_B^{\rm fb}\to\phi_N$ and $\alpha\to0$: the states then pin the barrier and screen the layer from the semiconductor field.

### Step 5: the image-force term

An electron at distance $x$ from the conducting plane is attracted by an image charge $+q$ at distance $2x$. The force has magnitude $q^2/(16\pi\varepsilon_sx^2)$. With zero energy at infinite distance, the potential energy is

$$-\int_x^\infty\frac{q^2}{16\pi\varepsilon_sx'^2}\,dx'=-\frac{q^2}{16\pi\varepsilon_sx}.$$

Division by $q$ and addition to the band edge in the field $E_{\max}$ give the height above the metal Fermi level:

$$\phi_C(x)=\phi_B^0-E_{\max}x-\frac{q}{16\pi\varepsilon_sx}. \tag{5}$$

The derivative vanishes where $E_{\max}=q/(16\pi\varepsilon_sx^2)$, that is, at

$$x_m=\sqrt{\frac{q}{16\pi\varepsilon_sE_{\max}}}. \tag{6}$$

The second derivative of $\phi_C$ is $-q/(8\pi\varepsilon_sx^3)<0$, so this point is a maximum. At $x_m$ the two subtracted terms in (5) are equal, and their sum is

$$2E_{\max}x_m=\sqrt{\frac{qE_{\max}}{4\pi\varepsilon_s}}. \tag{7}$$

Subtraction of (7) from (4) gives

$$\boxed{\phi_B=\phi_B^{\rm fb}-\alpha E_{\max}-\sqrt{\frac{qE_{\max}}{4\pi\varepsilon_s}}} \tag{8}$$

Both corrections vanish as $E_{\max}\to0$, so $\phi_B$ and $\phi_B^0$ share the same flat-band value.

## Solution to (b)

### Step 6: field and band bending

Gauss's law in the depletion layer gives the field $qN(W-x)/\varepsilon_s$ at depth $x$. Its surface value and its integral, the band bending $V_d$, are

$$E_{\max}=\frac{qNW}{\varepsilon_s},\qquad V_d=\int_0^W\frac{qN(W-x)}{\varepsilon_s}\,dx=\frac{qNW^2}{2\varepsilon_s}. \tag{9}$$

Let $V_n$ be the distance, in volts, from the bulk Fermi level up to the conduction band edge. Forward bias raises the bulk Fermi level by $qV$ above that of the metal. The bulk band edge therefore lies $V+V_n$ above the metal Fermi level, and

$$V_d=\phi_B^0-V_n-V. \tag{10}$$

The barrier in (10) itself depends on the field. Equation (4) is therefore inserted, and (9) is used for $V_d$ and $E_{\max}$:

$$\frac{qN}{2\varepsilon_s}W^2+\alpha\frac{qN}{\varepsilon_s}W=U,\qquad U=\phi_B^{\rm fb}-V_n-V. \tag{11}$$

For $U>0$ the positive root of this quadratic equation is

$$W=\sqrt{\alpha^2+\frac{2\varepsilon_sU}{qN}}-\alpha. \tag{12}$$

### Step 7: voltage dependence of the dipole term

Differentiation of (11) with respect to $V$, with $dU/dV=-1$, gives

$$\frac{qN}{\varepsilon_s}(W+\alpha)\frac{dW}{dV}=-1
\quad\Longrightarrow\quad
\frac{dE_{\max}}{dV}=\frac{qN}{\varepsilon_s}\frac{dW}{dV}=-\frac{1}{W+\alpha}. \tag{13}$$

The dipole term alone therefore changes the barrier by

$$\boxed{\frac{d\phi_B^0}{dV}=-\alpha\frac{dE_{\max}}{dV}=\frac{\alpha}{W+\alpha}} \tag{14}$$

Forward bias reduces the field and raises the barrier.

### Step 8: the ideality factor

Premise 5 means, with temperature $T$ and Boltzmann constant $k$,

$$J=J_0\,e^{-q\phi_B/kT}\left(e^{qV/kT}-1\right).$$

The factor $e^{qV/kT}-1$ equals $e^{qV/kT}(1-e^{-qV/kT})$. The ideality factor $n$ is defined by the slope of the logarithm after division by the last bracket:

$$\frac1n=\frac{kT}{q}\frac{d}{dV}\ln\frac{J}{1-e^{-qV/kT}}=1-\frac{d\phi_B}{dV}. \tag{15}$$

With the dipole term alone, $\phi_B$ is replaced by $\phi_B^0$, and (14) gives

$$\boxed{\frac1{n_{\rm dip}}=1-\frac{\alpha}{W+\alpha}=\frac{W}{W+\alpha},\qquad n_{\rm dip}=1+\frac{\alpha}{W}} \tag{16}$$

To first order in $\alpha/W$, these results become $d\phi_B^0/dV=\alpha/W$ and $1/n_{\rm dip}=1-\alpha/W$.

The image term is included in the same way. Its derivative with respect to the field is

$$\frac{d}{dE_{\max}}\sqrt{\frac{qE_{\max}}{4\pi\varepsilon_s}}=\frac12\sqrt{\frac{q}{4\pi\varepsilon_sE_{\max}}}=x_m.$$

The position of the barrier top thus adds to $\alpha$ in the numerator of the slope:

$$\frac{d\phi_B}{dV}=\frac{\alpha+x_m}{W+\alpha},\qquad n=\frac{W+\alpha}{W-x_m}, \tag{17}$$

for $x_m<W$. The denominator $W+\alpha$ contains no $x_m$, because the band bending in (10) is set by $\phi_B^0$.

## Solution to (c)

### Step 9: return to flat band

Equation (17) is solved for the dipole length:

$$\alpha=n(W-x_m)-W. \tag{18}$$

Equations (7) and (8) give $\phi_B^{\rm fb}=\phi_B+E_{\max}(\alpha+2x_m)$. With (18), this becomes

$$\boxed{\phi_B^{\rm fb}=\phi_B+E_{\max}\left[n(W-x_m)-W+2x_m\right]} \tag{19}$$

All quantities on the right belong to the same bias. The depletion width $W$ and the donor density $N$ fix $E_{\max}$ by (9), and $E_{\max}$ fixes $x_m$ by (6).

If the dipole term acts alone, $\alpha=(n_{\rm dip}-1)W$. Since $E_{\max}W=2V_d$ by (9), the flat-band value is then

$$\phi_B^{\rm fb}=\phi_B^0+2(n_{\rm dip}-1)V_d. \tag{20}$$

## Solution to (d)

### Step 10: data

Contacts A and B are models of a silicide, such as RhSi or ZrSi$_2$, on n-type Si. Their dipole lengths are assumed to be 1.5 nm for A and 3.5 nm for B. Neither value is assigned to a particular silicide.

Both contacts have an assumed flat-band barrier of 0.70 V, an assumed donor density of 10¹⁷ cm$^{-3}$ and an assumed $V_n$ of 0.15 V. The forward bias is 0.1 V. The relative static permittivity of Si is 11.7 at 300 K (compiled value, Ioffe Institute).

### Step 11: evaluation

Equation (11) gives $U=$ 0.450 V for both contacts. The width follows from (12), the field from (9), the barrier terms from (8), and the ideality factors from (16) and (17).

| Quantity | Contact A | Contact B |
|---|---|---|
| $W$ (nm) | 74.8 | 72.9 |
| $E_{\max}$ (V/cm) | 1.16 × 10⁵ | 1.13 × 10⁵ |
| $\alpha E_{\max}$ (mV) | 17.4 | 39.4 |
| Image-force lowering (mV) | 37.7 | 37.2 |
| $x_m$ (nm) | 1.63 | 1.65 |
| $\phi_B$ (V) | 0.645 | 0.623 |
| $n_{\rm dip}$ | 1.020 | 1.048 |
| $n$ | 1.043 | 1.072 |

In contact A the image-force lowering exceeds the dipole term. In contact B the dipole term is the larger of the two. The longer dipole length gives contact B the lower barrier and the higher ideality factor, although both contacts have the same flat-band barrier.

### Step 12: check of the constant-field premise

Integration of the depletion field from the surface to $x$ gives $E_{\max}x\,[1-x/(2W)]$. Premise 4 keeps the first term, so at $x_m$ it omits the fraction $x_m/(2W)$ of that term. This fraction is 1.1 % for A and 1.1 % for B.

### Step 13: the interface-state density behind each dipole length

The definition of $\alpha$ is solved for the density:

$$D_{it}=\frac1{q^2}\left(\frac{\varepsilon_s}{\alpha}-\frac{\varepsilon_i}{\delta}\right). \tag{21}$$

For an assumed layer thickness of 0.5 nm and an assumed relative layer permittivity of 1, this gives 3.21 × 10¹³ cm$^{-2}$ eV$^{-1}$ for A and 7.42 × 10¹² cm$^{-2}$ eV$^{-1}$ for B. At fixed layer properties, the shorter dipole length requires the higher density of interface states.

### Step 14: recovery of the flat-band barrier

For contact B, the values of $\phi_B$, $n$, $W$, $E_{\max}$ and $x_m$ are inserted into (19). The result is 0.700 V, the flat-band barrier from which the calculation started.